Area weighting and conjugate gradients for diffuse exchange in deposition features

**Why the equations should count molecules per facet**

Let two small surface pieces i and j, of areas A_i and A_j, re-emit molecules diffusely with the same flux, in molecules per area and time. The rate at which molecules fly from i to j then equals the rate from j to i, because the cosine law treats the two ends of a flight alike. This symmetry belongs to rates, in molecules per time. A balance written for fluxes has been divided by the receiving area, and the symmetry is hidden if the areas differ. Multiplying each flux balance by its facet area restores it, so the natural matrix has the form

M = (diagonal of areas) − (symmetric exchange areas) × (fraction re-emitted).

Some electronic-structure programs let the user choose an iterative linear solver and its preconditioner. The same setting is treated here for a feature-scale deposition calculation: when conjugate gradients may be selected, how the equations must be scaled, and when to stop.

**The balance and its assumptions**

Molecules fly without gas collisions. One that lands sticks with probability s, or leaves in a direction drawn from the cosine law, independent of its arrival. The state is steady, s does not depend on flux, and nothing migrates along the surface. Each facet re-emits uniformly over its area; this is the discretization.

Let G_i be the mean incident flux on facet i divided by the flux on a flat open surface, d_i the part of G_i arriving directly from the gas, and F_ij the fraction of molecules leaving i that land next on j. Counting arrivals on i gives

A_i G_i = A_i d_i + Σ_j (1−s) G_j A_j F_ji.

The cosine law sends a fraction cosθ dΩ/π into the solid angle dΩ. A receiving element dA′ at distance r fills dΩ = cosθ′ dA′/r². Averaging over the emitting facet and multiplying by A_i,

K_ij ≡ A_i F_ij = ∫dA ∫dA′ V cosθ cosθ′/(π r²),

where V is 1 if the two points see each other and 0 otherwise. Exchanging the points changes nothing, so K_ij = K_ji, with or without shadowing. Therefore A_j F_ji = A_i F_ij, and the balance becomes

M G = A d,  M = A − (1−s)K,

with A the diagonal matrix of areas. Division of row i by A_i gives the unweighted form

B G = d,  B = I − (1−s)F.

Both have the same solution. M is symmetric; B generally is not when areas differ.

**Positive definiteness**

Let r_i = Σ_j F_ij be the fraction of molecules leaving i that next hit a facet of the feature. The rest escape, so r_i ≤ 1. For any vector x, expand the square and use K_ij = K_ji:

½ Σ_ij K_ij (x_i−x_j)² = Σ_i A_i r_i x_i² − xᵀKx.

Solving for xᵀKx and inserting it in xᵀMx = Σ_i A_i x_i² − (1−s)xᵀKx gives

xᵀMx = Σ_i A_i[1−(1−s)r_i]x_i² + ½(1−s) Σ_ij K_ij(x_i−x_j)².

Since K_ij ≥ 0, the second sum is not negative. Since r_i ≤ 1, each bracket is at least s. Hence

xᵀMx ≥ s Σ_i A_i x_i² > 0 for x ≠ 0 and 0 < s ≤ 1.

Three properties of the discrete factors were used: reciprocity, nonnegative entries and row sums of at most one.

Positive sticking is sufficient but not necessary. At s = 0 the form vanishes only if x is constant over each set of facets connected by exchange and zero on every facet with r_i < 1. If each connected set contains a facet from which molecules can escape, M is still positive definite. In a closed cavity at s = 0, constant x gives zero and M is singular: molecules are neither lost nor deposited, so no steady level is selected.

**How hard the equations are**

Scale the unknown as u = A^(1/2)G. Multiplying MG = Ad from the left by A^(−1/2) gives

C u = A^(1/2)d,  C = I − (1−s)S,  S = A^(−1/2)KA^(−1/2).

The expanded square shows xᵀKx ≤ xᵀAx. With (x_i+x_j)² in its place, the same expansion gives xᵀKx ≥ −xᵀAx. The eigenvalues σ of S therefore lie between −1 and 1, and those of C are

λ = 1 − (1−s)σ = s + (1−s)(1−σ), with s ≤ λ ≤ 2−s.

The condition number κ = λ_max/λ_min is thus at most (2−s)/s. For the largest σ, the second form of λ separates two ways of losing molecules: sticking, through s, and escape through the mouth, through 1−σ. In a closed cavity constant flux has σ = 1 and the lower limit λ = s is reached. In an open feature, small s need not mean a badly conditioned matrix.

**The algorithm, and where symmetry enters**

Write b = Ad. Start from G = 0, r = b, z = A⁻¹r, p = z, where r without an index is now the residual b − MG. Then repeat:

α = rᵀz/(pᵀMp)
G ← G + αp
r_new = r − αMp
z_new = A⁻¹r_new
β = r_newᵀz_new/(rᵀz)
p ← z_new + βp, and r, z take their new values.

The method minimizes the energy ½GᵀMG − Gᵀb. This function has a unique minimum, at the solution, because M is positive definite. Along p, the derivative vanishes at α = pᵀr/(pᵀMp). The residual is orthogonal to the earlier directions, so pᵀr = zᵀr, which is the formula above.

The directions must be conjugate, p_iᵀMp_j = 0 for i ≠ j, so that a new step does not spoil earlier minimizations. Suppose this holds up to p_n. Then r_(n+1) is orthogonal to p_0, …, p_n: the update leaves the earlier orthogonalities intact, and the choice of α adds the last. For j ≤ n,

z_(n+1)ᵀMp_j = z_(n+1)ᵀ(r_j−r_(j+1))/α_j = r_(n+1)ᵀ(z_j−z_(j+1))/α_j.

For j < n, both z_j and z_(j+1) are combinations of the directions p_0, …, p_n, so this is zero. For j = n it is −r_(n+1)ᵀz_(n+1)/α_n, which the chosen β cancels. Conjugacy also requires p_jᵀMz_(n+1) = z_(n+1)ᵀMp_j, and this is where the symmetry of M enters. Without it, a recursion that remembers one direction does not in general preserve conjugacy.

The areas could instead be placed in the scalar product. With ⟨x,y⟩ = Σ_i A_i x_i y_i,

⟨x,By⟩ = xᵀABy = xᵀMy,

so B is symmetric in this product. Conjugate gradients on B with area-weighted scalar products is the algorithm above. With ordinary scalar products it is not.

**Error bounds and a stopping rule**

After n steps the error in the scaled variable is P(C) times the initial error, where P is a polynomial of degree n with P(0) = 1. Minimization selects the one with the smallest energy error, √(eᵀMe) for the flux error e. Any admissible P thus gives an upper bound, namely its largest magnitude on [λ_min, λ_max]. Take the Chebyshev polynomial T_n, which stays within ±1 on [−1,1], map the interval onto [−1,1], and divide by the value at λ = 0. That value is T_n(t) with t = (κ+1)/(κ−1). For t > 1,

T_n(t) = ½(wⁿ+w⁻ⁿ),  w = t+√(t²−1) = (√κ+1)/(√κ−1).

Since T_n(t) ≥ ½wⁿ,

energy error after n steps ≤ 2[(√κ−1)/(√κ+1)]ⁿ × initial energy error.

The true error is unknown during a calculation, but the residual is available. From r = Me follows A^(1/2)e = C⁻¹A^(−1/2)r. The largest eigenvalue of C⁻¹ is at most 1/s, so

√(Σ_i A_i e_i²) ≤ (1/s) √(Σ_i r_i²/A_i).

To guarantee an area-weighted flux error ε, stop when the residual norm on the right has fallen to sε. Through this bound, a fixed residual tolerance guarantees less as s decreases. If λ_min is known, 1/λ_min may replace 1/s; in an open feature it can be much smaller.

The alternative solver, repeated re-emission, sets G ← d + (1−s)FG. Its scaled residual is multiplied by (1−s)S at each pass, hence reduced by at least the factor (1−s)|σ|_max. Each pass adds one more generation of bounces, which is slow when molecules bounce many times.

**Exchange areas for a long trench**

For surfaces uniform along the trench, use areas per unit length, which are strip widths. Let θ now be the angle from the normal within the cross-section and ψ the elevation out of it. The polar cosine is cosθ cosψ and dΩ = cosψ dψ dθ. Integrating cos²ψ over −π/2 < ψ < π/2 gives π/2, so the fraction emitted into dθ is ½cosθ dθ.

Consequently K_ij is half the measure m_ij of straight lines joining strips i and j, with line measure cosθ dθ ds. All lines through a segment of length L have measure 2L. Let i = ab and j = cd be opposite sides of a convex quadrilateral abcd. A line joining ab and cd crosses both diagonals, as does one joining bc and da. A line joining two adjacent sides crosses one diagonal. Let m′ be the measure of lines joining bc and da, and q that of all lines joining adjacent sides. Then

2(|ac|+|bd|) = 2m_ij + 2m′ + q
2(|bc|+|da|) = 2m′ + q.

The second line holds because every adjacent pair contains one of the sides bc and da. Subtraction gives the crossed-strings rule

K_ij = ½(|ac| + |bd| − |bc| − |da|).

It applies to a rectangular trench, where nothing blocks the view. The mouth, treated as one more strip, supplies A_i d_i = K_i,mouth.

Reciprocity was tested by counting rays in each direction between wall strips at depths 200–500 nm and 400–1200 nm, 500 nm apart. Both counts gave an exchange width of 114.593 nm, as did the strings. A blade parallel to the walls, 150 nm from the first and spanning depths 450–600 nm, reduced the counts to 60.624 and 60.629 nm. Shadowing changes the exchange but preserves its symmetry within the counting error.

**Worked example: an oxide trench**

The trench is 500 nm wide and 2000 nm deep, with s = 0.05. Its 120 facets are refined towards the corners, with widths from 2.14 to 65.40 nm. The relative asymmetry ‖X−Xᵀ‖/‖X‖, with the root of the sum of squared entries as norm, is 0.067 for B and at rounding level for M.

The eigenvalues of C run from 0.12877 to 1.76734, so

κ = 1.76734/0.12877 = 13.7,

against the general limit (2−0.05)/0.05 = 39. The largest σ is (1−0.12877)/0.95 = 0.917. Escape therefore contributes 0.95 × 0.083 = 0.079 to λ_min and sticking contributes 0.050. At s = 0 the smallest eigenvalue is still 0.083.

For a residual reduced to 10⁻⁸ of its initial norm, both weighted by inverse areas, the iteration counts are:

- conjugate gradients on M, preconditioned by A: 13
- conjugate gradients on M, no preconditioner: 42
- repeated re-emission: 129

Each iteration costs one product with the exchange matrix. Without the preconditioner the spread of areas enters, and the condition number of M is 71.1. For re-emission the reduction factor is at most 0.95 × 0.917 = 0.871 per pass, which guarantees the target within ln(10⁸)/0.138 ≈ 134 passes. The Chebyshev bound guarantees an energy error of 10⁻⁸, relative to its initial value, in 35 steps. This is a different measure from the residual, and a bound rather than a forecast. Why as few as 13 steps suffice was not examined.

Conjugate gradients applied to B with ordinary scalar products had a relative residual of 0.049 after the same 13 steps. The area-weighted method had reached 10⁻⁸ by then. Whether the unweighted one converges later was not tested.

The mean flux on the floor is 0.633 of the flat-surface value, and on the walls 0.668. The molecule balance closes: the captured fraction is

0.05 × (4000×0.6679 + 500×0.6326)/500 = 0.299,

and the escaping fraction is 0.701. Three-dimensional random flights, which use no exchange factors, gave 0.6315 ± 0.0023 for the floor flux and 0.7014 for the escaping fraction. In the eight wall sections compared, facets and flights agree within 1.3 standard errors.

The wall flux falls from 0.849 near the mouth to about 0.592 near the bottom, below the floor value. The direct flux accounts for the order. The strings give the floor a direct part (√(2000²+500²)−2000)/500 = 0.123, whereas a wall point at the bottom receives ½(1−2000/√(2000²+500²)) = 0.015. The re-emitted part is smaller on the floor, about 0.51 against 0.58, but does not cancel this advantage.

**When the setting fails**

*Inaccurate exchange factors.* Symmetry alone does not give definiteness. Replace the integral between strips by its midpoint value, K_ij ≈ A_i A_j cosθ cosθ′/(2r), and use one facet per wall. The facing walls then have F = 2000/(2×500) = 2, an impossible fraction. With x = 1 on both walls and 0 on the floor,

xᵀMx = 2×2000×(1−0.95×2) < 0.

The smallest scaled eigenvalue is −0.91; with the strings rule on the same three facets it is +0.16. Before selecting conjugate gradients, check that K is symmetric, that its entries are not negative, and that r_i ≤ 1. The quadratic form shows that (1−s)r_i < 1 on every facet is enough for definiteness, though r_i > 1 still creates molecules. Factors sampled separately in the two directions need to be symmetrized as K, not as F. Averaging K with its transpose does not preserve the row sums, and with few samples small facets can end with r_i > 1, so the row sums must be checked again. Rescaling single rows afterwards would destroy the symmetry again.

*Unequal sticking.* If facet j has sticking s_j, the matrix is A − KD with D = diag(1−s_j). It is generally not symmetric, since column j carries its own factor. Set y = D^(1/2)G and multiply the balance by D^(1/2):

[A − D^(1/2)KD^(1/2)] y = D^(1/2)A d.

This matrix is symmetric. Applying xᵀKx ≤ xᵀAx to the vector D^(1/2)x shows that its quadratic form is at least Σ_i A_i s_i x_i², so it is positive definite for positive s_i. The flux follows from G = d + FD^(1/2)y, which also works where s_i = 1. With floor sticking raised to 0.50 and the walls kept at 0.05, the area-weighted matrix has relative asymmetry 0.022. The repaired system reproduces the direct solution, with a mean floor flux of 0.44.

**What the example says about a real process**

The parameters lie in the rough regime of low-pressure SiO₂ deposition from TEOS: 1000 K, 0.5 Torr and 10 nm/min on a flat surface, which makes the floor rate 6.3 nm/min. The sticking probability stands for an effective reactive species. If each captured molecule adds one SiO₂ unit, the growth rate requires a flux of 7.4×10¹⁵ cm⁻² s⁻¹, or a partial pressure of about 10⁻⁴ Torr for a mass of 208 u. This is far below the total pressure, so s = 0.05 cannot be assigned to the whole gas. The floor flux depends strongly on s: with geometry fixed, halving it raises the floor flux to 0.78 and doubling it lowers it to 0.46. Growth also changes the shape. After 100 nm of flat-surface film, with the initial mean rates held, the trench is 366 nm wide and 2037 nm deep, and the floor flux drops to 0.51. This rectangle is an idealization: the wall grows faster near the mouth than near the bottom, so the real opening narrows more and the floor flux falls somewhat lower. Gas collisions are infrequent, at about 0.07 per entering molecule for a rough collision diameter of 0.8 nm. The flights of a molecule take 1.7×10⁻⁸ s in total, while a 1% narrowing at the flat-surface rate takes 15 s. The steady state is therefore justified if the total time a molecule spends on the surface, summed over all its landings, is also far below 15 s. Captured molecules drift on average 1.2 µm along the trench, so the long-trench model needs a length many times greater. Surface migration, flux-dependent chemistry and several depositing species are not sized here.

**Choosing the setting**

For uniform positive sticking and reciprocal, nonnegative factors with row sums of at most one, select conjugate gradients on the area-weighted equations with the areas as preconditioner. For unequal sticking, add the D^(1/2) scaling. If the program offers only the unweighted matrix with ordinary scalar products, conjugate gradients remains valid for uniform sticking when all facet areas are equal, since B is then M divided by a number; otherwise use repeated re-emission or a solver for nonsymmetric matrices. Unless λ_min is known, tighten the residual tolerance in proportion to s, or to the smallest s_i if sticking is unequal. Refine the mesh separately: doubling the facet number here moved the floor flux by 0.0001, far less than halving or doubling s does. The numerical output below gives the mean flux in each wall section and on the floor.

Calculated quantities

```
Trench width, depth: 500, 2000 nm
Sticking probability: 0.050
Temperature: 1000 K; pressure: 0.50 Torr
Flat-surface growth rate: 10.0 nm/min
Collision diameter: 0.8 nm; mass: 208 u
Oxide density: 2.2 g/cm3
Facets: 120; width range: 2.14 to 65.40 nm
Test strips: left (200.0, 500.0), right (400.0, 1200.0) nm; blade (450.0, 600.0) nm
Strings exchange width: 114.593 nm
Ray exchange, two ways: 114.593, 114.593 nm
With blade, two ways: 60.624, 60.629 nm
Relative asymmetry, unweighted matrix: 0.0673
Relative asymmetry, weighted matrix: 2.2e-15
Scaled eigenvalue range: 0.12877 to 1.76734
Scaled condition number: 13.725; limit: 39.000
Unscaled condition number of M: 71.1
Closed cavity, least scaled eigenvalue: 0.05000
Open trench at s=0, least eigenvalue: 0.08291
Coarse midpoint factors, largest row sum: 2.0571
Coarse least eigenvalue, midpoint: -0.9123
Coarse least eigenvalue, strings: 0.1555
Relative residual target: 1e-08
Iterations, area-preconditioned CG: 13
Iterations, unpreconditioned CG on M: 42
Iterations, repeated re-emission: 129
Iterations for energy-error bound 1e-08: 35
CG on unweighted matrix, 13 steps: residual 4.86e-02
Wall depth range (nm): facet flux, flight flux +- standard error
  0-76: 0.8491, 0.8493 +- 0.0038
  76-293: 0.8050, 0.8027 +- 0.0019
  293-617: 0.7336, 0.7334 +- 0.0022
  617-1000: 0.6659, 0.6657 +- 0.0022
  1000-1383: 0.6192, 0.6173 +- 0.0028
  1383-1707: 0.5966, 0.5932 +- 0.0027
  1707-1924: 0.5918, 0.5908 +- 0.0022
  1924-2000: 0.5929, 0.5922 +- 0.0040
Floor flux: 0.6326, 0.6315 +- 0.0023
Mean wall flux / flat flux: 0.6679
Floor growth rate: 6.326 nm/min
Escape probability, facets: 0.7012; flights: 0.7014
Uneven case, floor sticking: 0.50; asymmetry: 0.0219
Uneven case, mean floor flux: 0.4415
Mean path at s=0: 7981 nm; 4V/S: 8000 nm
Mean path in trench: 5354 nm
Gas mean free path: 72839 nm; Kn: 145.7
Expected gas collisions per entry: 0.0735
Transit time: 1.68e-08 s; 1% narrowing: 15.0 s
Mean axial drift of captured: 1237 nm
Reactive flux: 7.351e+15 cm^-2 s^-1
Reactive partial pressure: 9.54e-05 Torr
Floor flux on doubled mesh: 0.63248; base: 0.63258
Floor flux at s=0.025: 0.7755; at s=0.100: 0.4626
After 100 nm flat growth: width 366.4 nm, depth 2036.7 nm
Floor flux in narrowed trench: 0.5137
```
